# Screw Dislocations Repelled by a Stiff Elastic Surface: test program

```python
# Screw dislocation (Burgers vector b) at depth d below a surface that carries
# a surface shear modulus mu_s; bulk shear modulus mu; l = mu_s/mu; s = 2d/l.
# Result under test: force per length, positive INTO the body,
#   F = mu b^2/(4 pi d) * [1 - 2 s exp(s) E1(s)],
# repulsive from the surface for d << l, attractive for d >> l.
# The skin is taken to be unstrained while the dislocation is still far below;
# a coating laid over a dislocation already near the surface acts differently.
# Example units: nm and GPa, so that GPa*nm = N/m and GPa*nm^2 = nN.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1
from scipy import constants as const


def bracket(s):
    return 1 - 2 * s * np.exp(s) * exp1(s)


def energy_bracket(s):
    return np.log(s) + 2 * np.exp(s) * exp1(s)


def mode_force(reflection, d):
    """Force divided by mu b^2/(4 pi), by quadrature over wave number."""
    return quad(lambda u: reflection(u / (2 * d)) * np.exp(-u),
                0, 60, epsabs=1e-11, limit=200)[0] / d


def skin_reflection(l):
    return lambda k: (l * k - 1) / (l * k + 1)


def film_reflection(ratio, h):
    def reflection(k):
        g = ratio * np.tanh(k * h)
        return (g - 1) / (g + 1)
    return reflection


# ---- closed force against quadrature, limits, and the single zero ----
for depth in (0.02, 0.3, 1.0, 7.0):
    direct = mode_force(skin_reflection(1.0), depth)
    assert abs(direct - bracket(2 * depth) / depth) < 1e-7
s_star = brentq(lambda s: bracket(s), 0.1, 2.0)
samples = bracket(np.logspace(-5, 2, 400))
assert np.all(np.diff(samples) < 0)
s_small = 1e-4
assert abs(bracket(s_small) - 1
           - 2 * s_small * (np.log(s_small) + np.euler_gamma)) < 1e-6
assert abs(bracket(200.0) + 1 - 0.01) < 2e-4

# ---- real-space image field tested in the boundary condition ----
nodes, weights = np.polynomial.legendre.leggauss(200)
t_nodes = 20 * (nodes + 1)
t_weights = 20 * weights * np.exp(-t_nodes)


def displacement(x, y, d, l, b):
    """Field near the surface (y < d): source, mirror image and image tail."""
    tail = np.sum(t_weights * np.arctan(x / (y + d + l * t_nodes)))
    return -b / (2 * np.pi) * (np.arctan(x / (y - d))
                               + np.arctan(x / (y + d)) - 2 * tail)


def slope_y(x, d, l, b, step):
    return (displacement(x, step, d, l, b)
            - displacement(x, -step, d, l, b)) / (2 * step)


step = 1e-3
boundary_error = 0.0
for x in (0.1, 0.4, 1.0, 3.0):
    w_xx = (displacement(x + step, 0, 0.4, 1, 1)
            - 2 * displacement(x, 0, 0.4, 1, 1)
            + displacement(x - step, 0, 0.4, 1, 1)) / step**2
    w_y = slope_y(x, 0.4, 1, 1, step)
    boundary_error = max(boundary_error, abs(w_xx + w_y) / abs(w_y))
assert boundary_error < 1e-3
surface_slip = (displacement(1e6, 0, 0.4, 1, 1)
                - displacement(-1e6, 0, 0.4, 1, 1))
assert abs(surface_slip - 1) < 1e-5


# ---- finite-volume solution of the elastic problem itself ----
def mesh_energies(l_skin, film_cells, ratio, depths):
    """Total energy/(mu b^2) on a stretched mesh, by odd symmetry in x.
    On x=0+, w=0 above the dislocation and w=b/2 below it."""
    stretch = np.cumsum(1.08 ** np.arange(1, 90))
    x = np.concatenate((np.arange(0, 41), 40 + stretch))
    y = np.concatenate((np.arange(-film_cells, 61), 60 + stretch))
    dx, dy = np.diff(x), np.diff(y)
    modulus = np.where((y[1:] + y[:-1]) / 2 < 0, ratio, 1.0)
    row = np.zeros(len(y))
    row[:-1] += modulus * dy / 2
    row[1:] += modulus * dy / 2
    row[film_cells] += l_skin
    column = np.zeros(len(x))
    column[:-1] += dx / 2
    column[1:] += dx / 2

    def stiffness(conductance):
        n = len(conductance)
        diff = sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
        return (diff.T @ sp.diags(conductance) @ diff).tocsr()

    matrix = (sp.kron(stiffness(1 / dx)[1:, 1:], sp.diags(row))
              + sp.kron(sp.diags(column[1:]), stiffness(modulus / dy)))
    solver = splu(matrix.tocsc())
    energies = []
    for d in depths:
        fixed = 0.5 * (y > d)
        load = np.zeros(matrix.shape[0])
        load[:len(y)] = row * fixed / dx[0]
        first_column = solver.solve(load)[:len(y)]
        energies.append(np.sum(row / dx[0] * fixed * (fixed - first_column)))
    return np.array(energies)


mesh_depths = np.arange(4.5, 41.0, 1.0)
free_mesh = 4 * np.pi * mesh_energies(0.0, 0, 1.0, mesh_depths)
free_error = np.max(np.abs(free_mesh - free_mesh[0]
                           - np.log(mesh_depths / mesh_depths[0])))
assert free_error < 0.01 and np.all(np.diff(free_mesh) > 0)
l_mesh = 40.0
skin_mesh = 4 * np.pi * mesh_energies(l_mesh, 0, 1.0, mesh_depths)
skin_theory = energy_bracket(2 * mesh_depths / l_mesh)
skin_error = np.max(np.abs(skin_mesh - skin_mesh[0]
                           - skin_theory + skin_theory[0]))
assert skin_error < 0.01
mesh_minimum = mesh_depths[np.argmin(skin_mesh)]
assert abs(mesh_minimum - s_star * l_mesh / 2) <= 1.0

# ---- magnesium under a titanium nitride film: rough typical inputs ----
b = 0.32             # nm
c44, c66 = 16.0, 17.0  # GPa, the two shear moduli met by this screw
mu = np.sqrt(c44 * c66)
mu_film, h_film = 190.0, 2.0   # GPa, nm
friction = 1.0       # MPa, basal glide
temperature = 300.0  # K
fault_energy = 0.035  # N/m, basal stacking fault
poisson = 0.29
film_stress = 2.0    # GPa, residual
mu_s_bare = 2.0      # N/m, trial value for an uncoated surface

mu_s = mu_film * h_film
l = mu_s / mu
d_star = s_star * l / 2
prefactor = mu * b**2 / (4 * np.pi)
ev_per_nn_nm = 1e-18 / const.e


def force(d):
    return prefactor / d * bracket(2 * d / l)


def stress_mpa(d):
    return 1000 * force(d) / b


ratio = mu_film / mu
film_modes = film_reflection(ratio, h_film)


def film_stress_mpa(d):
    return 1000 * prefactor * mode_force(film_modes, d) / b


# Finite film: test its mode formula on the mesh, three cells per nm.
film_depths = np.array([5.5, 10.5, 20.5, 30.5, 40.5])
film_mesh = 4 * np.pi * mesh_energies(0.0, 6, ratio, film_depths)
mesh_modes = film_reflection(ratio, 6.0)
film_theory = np.array([quad(
    lambda k: mesh_modes(k) * (np.exp(-2 * k * d)
                               - np.exp(-2 * k * film_depths[0])) / k,
    1e-10, 6, epsabs=1e-9, limit=300)[0] for d in film_depths])
film_error = np.max(np.abs(film_mesh - film_mesh[0] - film_theory))
assert film_error < 0.015
d_film = brentq(lambda d: mode_force(film_modes, d), 0.5, 30)
thin_modes = film_reflection(10 * ratio, h_film / 10)
d_thin = brentq(lambda d: mode_force(thin_modes, d), 0.5, 30)
assert abs(d_thin - d_star) < 0.2 * abs(d_film - d_star)
contact_limit = (mu_film - mu) / (mu_film + mu)
assert abs(mode_force(film_modes, 0.01) * 0.01 - contact_limit) < 0.01

# Energy, curvature and strongest attraction.
dd = 1e-3
for depth in (2.0, d_star, 30.0):
    slope = (energy_bracket(2 * (depth + dd) / l)
             - energy_bracket(2 * (depth - dd) / l)) / (2 * dd)
    assert abs(force(depth) + prefactor * slope) < 1e-7
curvature = prefactor * (1 - s_star) / d_star**2
numeric_curvature = -(force(d_star + dd) - force(d_star - dd)) / (2 * dd)
assert abs(curvature / numeric_curvature - 1) < 1e-5
d_pull = minimize_scalar(force, bounds=(d_star, 300), method="bounded").x
barrier = prefactor * ev_per_nn_nm * (energy_bracket(2 / l)
                                      - energy_bracket(s_star))

# Loads which the film and its bond must carry with the line at d_star.
skin_strain = b / (np.pi * l) * np.exp(d_star / l) * exp1(d_star / l)
numeric_strain = (displacement(dd, 0, d_star, l, b)
                  - displacement(-dd, 0, d_star, l, b)) / (2 * dd)
assert abs(skin_strain / numeric_strain - 1) < 1e-5
traction = max(abs(1000 * mu * slope_y(x, d_star, l, b, dd))
               for x in np.linspace(0.1, 60, 600))

# Sizes of neglected effects.
stretch_y = np.sqrt(c44 / c66)


def anisotropic_force(d):
    return quad(lambda k: (mu_s * k**2 - c66 * stretch_y * k)
                / (mu_s * k**2 + c66 * stretch_y * k)
                * np.exp(-2 * stretch_y * k * d), 1e-12, 40 / d,
                epsabs=1e-11, limit=300)[0]


d_aniso = brentq(anisotropic_force, 1, 30)
assert abs(d_aniso / (s_star * mu_s / (2 * c44)) - 1) < 1e-5
lock_low = brentq(lambda d: stress_mpa(d) - friction, 1, d_star)
lock_high = brentq(lambda d: stress_mpa(d) + friction, d_star, d_pull)
lock_far = brentq(lambda d: stress_mpa(d) + friction, d_pull, 3000)
line_tension = mu * b**2 / 2
thermal = const.k * temperature * 1e18  # nN nm
q_scale = np.sqrt(curvature / line_tension)
variance = quad(lambda v: thermal * q_scale / np.pi
                / (curvature + line_tension * (q_scale * v)**2),
                0, np.inf)[0]
assert abs(variance / (thermal / (2 * np.sqrt(curvature * line_tension)))
           - 1) < 1e-7
wander = np.sqrt(variance)


def partial_balance(width):
    screw, edge = b / 2, b / (2 * np.sqrt(3))
    repulsion = mu / (2 * np.pi * width) * (screw**2 - edge**2 / (1 - poisson))
    return repulsion - fault_energy


split = brentq(partial_balance, 0.05, 20)
d_split = brentq(lambda c: force(c - split / 2) + force(c + split / 2)
                 + 2 * force(c), 2, 30)
d_bare = s_star * mu_s_bare / (2 * mu)
assert d_bare < b

print(f"s* at zero force: {s_star:.5f}")
print(f"d*/l at zero force: {s_star / 2:.5f}")
for fraction in (0.001, 0.01, 0.1, 1.0, 10.0):
    print(f"bracket at d/l={fraction:g}: {bracket(2 * fraction):.4f}")
print(f"boundary condition, largest relative error: {boundary_error:.1e}")
print(f"mesh energy error, free surface (mu b^2/4pi): {free_error:.4f}")
print(f"mesh energy error, skin (mu b^2/4pi): {skin_error:.4f}")
print(f"mesh energy error, finite film (mu b^2/4pi): {film_error:.4f}")
print(f"mesh minimum for l=40 cells: {mesh_minimum:.1f} cells")
print(f"formula minimum for l=40 cells: {s_star * l_mesh / 2:.2f} cells")
print(f"input b: {b:.2f} nm")
print(f"input c44, c66: {c44:.0f}, {c66:.0f} GPa")
print(f"mean shear modulus mu: {mu:.2f} GPa")
print(f"input film modulus: {mu_film:.0f} GPa")
print(f"input film thickness: {h_film:.1f} nm")
print(f"mu_s: {mu_s:.0f} N/m")
print(f"l: {l:.2f} nm")
print(f"resting depth d*, skin: {d_star:.2f} nm")
print(f"resting depth, finite film: {d_film:.2f} nm")
print(f"resting depth, film 10x thinner, same mu_s: {d_thin:.2f} nm")
print(f"mu b^2/4pi: {prefactor * ev_per_nn_nm:.3f} eV/nm")
print("F/b in MPa (positive = repulsion): skin, finite film")
for depth in (1, 2, 5, 10, 25, 100):
    print(f"  d={depth} nm: {stress_mpa(depth):.2f}, "
          f"{film_stress_mpa(depth):.2f}")
print(f"finite-film bracket as d->0: {contact_limit:.3f}")
print(f"strongest attraction, skin: {-stress_mpa(d_pull):.2f} MPa")
print(f"depth of strongest attraction: {d_pull:.1f} nm")
print(f"skin energy rise from d* to 1 nm depth: {barrier:.3f} eV/nm")
print(f"peak film shear strain at d*: {100 * skin_strain:.3f} %")
print(f"peak film shear stress at d*: {1000 * mu_film * skin_strain:.0f} MPa")
print(f"peak interface shear stress at d*: {traction:.0f} MPa")
print(f"resting depth with anisotropy: {d_aniso:.2f} nm")
print(f"input basal friction: {friction:.1f} MPa")
print(f"friction-locked band: {lock_low:.2f} to {lock_high:.2f} nm")
print(f"attraction below friction beyond: {lock_far:.0f} nm")
print(f"thermal rms wander at {temperature:.0f} K: {wander:.2f} nm")
print(f"input fault energy: {fault_energy:.3f} N/m")
print(f"input Poisson ratio: {poisson:.2f}")
print(f"partial separation: {split:.2f} nm")
print(f"resting depth, split screw parts only: {d_split:.2f} nm")
print(f"input residual film stress: {film_stress:.1f} GPa")
print(f"residual stress/film modulus: {100 * film_stress / mu_film:.1f} %")
print(f"input bare-surface mu_s: {mu_s_bare:.1f} N/m")
print(f"bare-surface formal d*: {d_bare:.3f} nm")
print("every check passed")
```

Output:

```
s* at zero force: 0.61006
d*/l at zero force: 0.30503
bracket at d/l=0.001: 0.9774
bracket at d/l=0.01: 0.8631
bracket at d/l=0.1: 0.4027
bracket at d/l=1: -0.4453
bracket at d/l=10: -0.9087
boundary condition, largest relative error: 9.4e-06
mesh energy error, free surface (mu b^2/4pi): 0.0019
mesh energy error, skin (mu b^2/4pi): 0.0021
mesh energy error, finite film (mu b^2/4pi): 0.0013
mesh minimum for l=40 cells: 12.5 cells
formula minimum for l=40 cells: 12.20 cells
input b: 0.32 nm
input c44, c66: 16, 17 GPa
mean shear modulus mu: 16.49 GPa
input film modulus: 190 GPa
input film thickness: 2.0 nm
mu_s: 380 N/m
l: 23.04 nm
resting depth d*, skin: 7.03 nm
resting depth, finite film: 6.95 nm
resting depth, film 10x thinner, same mu_s: 7.03 nm
mu b^2/4pi: 0.839 eV/nm
F/b in MPa (positive = repulsion): skin, finite film
  d=1 nm: 264.76, 248.54
  d=2 nm: 93.76, 89.54
  d=5 nm: 11.01, 10.45
  d=10 nm: -5.79, -5.89
  d=25 nm: -7.94, -7.94
  d=100 nm: -3.40, -3.40
finite-film bracket as d->0: 0.840
strongest attraction, skin: 8.39 MPa
depth of strongest attraction: 18.0 nm
skin energy rise from d* to 1 nm depth: 0.561 eV/nm
peak film shear strain at d*: 0.536 %
peak film shear stress at d*: 1018 MPa
peak interface shear stress at d*: 88 MPa
resting depth with anisotropy: 7.24 nm
input basal friction: 1.0 MPa
friction-locked band: 6.74 to 7.35 nm
attraction below friction beyond: 397 nm
thermal rms wander at 300 K: 0.26 nm
input fault energy: 0.035 N/m
input Poisson ratio: 0.29
partial separation: 1.02 nm
resting depth, split screw parts only: 7.06 nm
input residual film stress: 2.0 GPa
residual stress/film modulus: 1.1 %
input bare-surface mu_s: 2.0 N/m
bare-surface formal d*: 0.037 nm
every check passed
```
